**Self-consistent Hartree gap of gated Bernal bilayer graphene**

The program solves $U=U_{\rm ext}+C(n_2-n_1)$ for the layer energy difference $U$ of a neutral bilayer and obtains the gap $|U|\gamma_1/\sqrt{U^2+\gamma_1^2}$. Here $U_{\rm ext}$ is the difference imposed by the gates, $n_1,n_2$ are the excess electron densities of the layers, $C$ is the electrostatic coupling and $\gamma_1$ is the dimer hopping. It asserts that the electrostatic relation agrees with a direct sum over charged sheets, the gap formula with minimized eigenvalues, and the closed-form layer charge with eigenvector sums. It also asserts the weak-field logarithm, the measured error factors of the mixed iteration, and the failure of unmixed iteration at 1 MV/cm. At 10 MV/cm the output gives a gap of 251 meV without charge response and 140 meV with it. Further runs size the lattice dispersion, extra hoppings, temperature, interlayer dielectric constant and first-order exchange. At the valley centre, first-order exchange shifts the energy splitting between the non-dimer sites of the two layers by 53 to 98 meV before the charges respond, so the result is a Hartree gap and not a predicted measurement.

## Numerical verification

```python
# Gate-induced gap of neutral Bernal bilayer graphene with Hartree screening.
# Result under test: U = U_ext + C*(n2-n1), gap = |U|*g1/sqrt(U^2+g1^2), where
#   U      electron energy on layer 2 minus layer 1 (eV)
#   U_ext  the same without charge transfer, e*c0*D/(eps0*eps_r)
#   C      e^2*c0/(2*eps0*eps_r) (eV nm^2); n1, n2 excess electrons per nm^2
#   g1     interlayer dimer hopping; p = hbar*v*k is momentum in eV
# Layer charges come from eigenvectors; a closed form checks them.
# F(U) is the right side of the equation for U, and F' is its slope.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

LATTICE, SPACING = 0.246, 0.335          # nm
G0, G1 = 3.1, 0.38                       # eV, rough typical hoppings
G3, G4, DIMER = 0.3, 0.14, 0.02          # eV, rough, used for sizing only
HV = np.sqrt(3) / 2 * LATTICE * G0       # hbar*v in eV nm
E_OVER_EPS0 = const.e / const.epsilon_0 * 1e9   # V nm
COULOMB = E_OVER_EPS0 * SPACING / 2      # eV nm^2 at eps_r = 1


def sinh_nodes(scale, top, count):
    """Gauss nodes on [0, top], dense near zero."""
    x, w = np.polynomial.legendre.leggauss(count)
    span = np.arcsinh(top / scale)
    y = span * (x + 1) / 2
    return scale * np.sinh(y), scale * np.cosh(y) * w * span / 2


def hamiltonian(p, U, g1=G1):
    """Continuum matrix, basis A1 B1 A2 B2, complex p = px + i*py."""
    p = np.asarray(p)
    H = np.zeros(p.shape + (4, 4), dtype=complex)
    for i, energy in enumerate((-U / 2, -U / 2, U / 2, U / 2)):
        H[..., i, i] = energy
    for i in (0, 2):
        H[..., i, i + 1] = np.conj(p)
        H[..., i + 1, i] = p
    H[..., 1, 2] = H[..., 2, 1] = g1
    return H


def layer_weight(vectors):
    """Weight on layer 2 minus weight on layer 1 for each band."""
    w = np.abs(vectors) ** 2
    return w[..., 2, :] + w[..., 3, :] - w[..., 0, :] - w[..., 1, :]


def imbalance(U, p_max=20.0, count=120, kT=0.0):
    """n2-n1 from eigenvectors, with the leading tail beyond p_max."""
    p, w = sinh_nodes(max(abs(U), 1e-4), p_max, count)
    energy, vec = np.linalg.eigh(hamiltonian(p, U))
    if kT > 0:
        occupied = expit(-energy / kT)
    else:
        occupied = np.array([1.0, 1.0, 0.0, 0.0])
    density = np.sum(layer_weight(vec) * occupied, axis=-1)
    tail = -U * G1**2 / (2 * np.pi * HV**2 * p_max)
    return 4 * np.sum(w * p * density) / (2 * np.pi * HV**2) + tail


def imbalance_closed(U):
    """n2-n1 from the analytically integrated band-energy derivative."""
    u = abs(U)
    G = np.hypot(G1, u)
    t0 = u / 2 + np.sqrt(G1**2 + u**2 / 4)
    w0 = (t0**2 - G**2) / 2
    L = np.log((t0 + G) / (t0 - G)) / G
    integral = U * G1**2 / 4 * (L + u**2 / (2 * G**2) * (t0 / w0 - L))
    return -2 * integral / (np.pi * HV**2)


def gap_formula(U):
    return abs(U) * G1 / np.hypot(U, G1)


def iterate(U_ext, charge, beta=0.5, eps_r=1.0, steps=200):
    """Mixed iteration between layer charges and Hartree potential."""
    history = [U_ext]
    for _ in range(steps):
        U = history[-1]
        target = U_ext + COULOMB / eps_r * charge(U)
        history.append((1 - beta) * U + beta * target)
        if abs(history[-1] - U) < 1e-10:
            break
    return np.array(history)


def converged(history):
    assert abs(history[-1] - history[-2]) < 1e-10
    return history[-1]


def error_factor(history):
    """Ratio of the last two successive changes larger than 1e-8 eV."""
    change = np.diff(history)
    change = change[np.abs(change) > 1e-8]
    return change[-1] / change[-2]


# Electrostatics: direct sum over four charged sheets, vacuum between them.
n1, n2, bottom = 0.03, -0.012, 0.05      # charges in units e/nm^2
top = -(bottom - n1 - n2)
sheets = [(-20.0, bottom), (0.0, -n1), (SPACING, -n2), (25.0, top)]


def sheet_potential(z):
    return sum(-s * abs(z - z0) * E_OVER_EPS0 / 2 for z0, s in sheets)


U_sheets = -(sheet_potential(SPACING) - sheet_potential(0.0))
mean_D = (bottom - top) / 2
U_gauss = E_OVER_EPS0 * SPACING * (mean_D + (n2 - n1) / 2)
assert abs(U_sheets - U_gauss) < 1e-10

# Band edge, closed-form charge, monotonic response and weak-field law.
for U in (0.03, 0.17, 0.5):
    edge = minimize_scalar(
        lambda p: np.linalg.eigvalsh(hamiltonian(p, U))[2],
        bounds=(0, 1), method="bounded", options={"xatol": 1e-9})
    assert abs(2 * edge.fun - gap_formula(U)) < 1e-8
    assert abs(imbalance(U) / imbalance_closed(U) - 1) < 1e-4
scan = np.array([imbalance(U) for U in np.linspace(0.01, 0.6, 30)])
assert np.all(np.diff(scan) < 0)
small = 1e-3
log_charge = -small * G1 / (2 * np.pi * HV**2) * np.log(4 * G1 / small)
assert abs(imbalance(small) / log_charge - 1) < 3e-3

# Main example.
FIELD = 10.0                             # D/eps0 in MV/cm
U_ext = FIELD * 0.1 * SPACING            # 1 MV/cm = 0.1 V/nm
history = iterate(U_ext, imbalance)
U_sc = converged(history)


def closed_root(U0):
    return brentq(lambda U: U0 + COULOMB * imbalance_closed(U) - U,
                  1e-7, U0, xtol=1e-13)


assert abs(U_sc - closed_root(U_ext)) < 1e-5
assert gap_formula(U_sc) < gap_formula(U_ext)


def slope(U):
    h = 1e-4 * U
    return COULOMB * (imbalance_closed(U + h)
                      - imbalance_closed(U - h)) / (2 * h)


# Mixing 0.25 leaves a sizeable linear error factor that can be measured.
slow = iterate(U_ext, imbalance, beta=0.25)
assert abs(converged(slow) - U_sc) < 1e-8
slow_measured = error_factor(slow)
slow_predicted = 1 - 0.25 * (1 - slope(U_sc))
assert abs(slow_measured - slow_predicted) < 5e-3
LAMBDA = COULOMB * G1 / (np.pi * HV**2)
U_log = brentq(lambda U: U * (1 + LAMBDA / 2 * np.log(4 * G1 / U))
               - U_ext, 1e-7, U_ext)

# Weak field: plain iteration must fail, mixed iteration must converge.
weak_ext = 1.0 * 0.1 * SPACING
weak_history = iterate(weak_ext, imbalance)
weak = converged(weak_history)
assert abs(weak - closed_root(weak_ext)) < 1e-5
weak_measured = error_factor(weak_history)
weak_predicted = 1 - 0.5 * (1 - slope(weak))
assert abs(weak_measured - weak_predicted) < 5e-3
plain = iterate(weak_ext, imbalance, beta=1.0)
assert slope(weak) < -1 and abs(plain[-1] - plain[-2]) > 1e-3

# Numerical convergence of the continuum calculation.
U_mesh = converged(iterate(U_ext, lambda U: imbalance(U, count=60)))
U_cut = converged(iterate(U_ext, lambda U: imbalance(U, p_max=40.0)))
mesh_shift = gap_formula(U_sc) - gap_formula(U_mesh)
cut_shift = gap_formula(U_cut) - gap_formula(U_sc)
assert abs(mesh_shift) < 1e-5 and abs(cut_shift) < 1e-5


# Full honeycomb lattice, one sixth of the triangular region around K.
def lattice_hamiltonian(kx, ky, U, extra):
    g3, g4, dimer = extra
    x = (kx + 4 * np.pi / (3 * LATTICE)) * LATTICE / 2
    y = ky * LATTICE / np.sqrt(3)
    f = np.exp(1j * y) + 2 * np.exp(-0.5j * y) * np.cos(x)
    H = np.zeros(f.shape + (4, 4), dtype=complex)
    for i, e in enumerate((-U / 2, -U / 2 + dimer, U / 2 + dimer, U / 2)):
        H[..., i, i] = e
    upper = {(0, 1): -G0 * f, (2, 3): -G0 * f, (1, 2): G1 + 0 * f,
             (0, 2): g4 * f, (1, 3): g4 * f, (0, 3): -g3 * np.conj(f)}
    for (i, j), value in upper.items():
        H[..., i, j] = value
        H[..., j, i] = np.conj(value)
    return H


def lattice_mesh(radial, angular):
    x, wx = np.polynomial.legendre.leggauss(angular)
    kx, ky, weight = [], [], []
    for angle, wa in zip((x + 1) * np.pi / 6, wx * np.pi / 6):
        edge = 2 * np.pi / (3 * LATTICE) / np.cos(angle)
        r, wr = sinh_nodes(0.2, edge, radial)
        kx.append(r * np.cos(angle))
        ky.append(r * np.sin(angle))
        weight.append(wa * wr * r)
    return tuple(np.concatenate(part) for part in (kx, ky, weight))


def lattice_gap(extra, radial=80, angular=14):
    kx, ky, weight = lattice_mesh(radial, angular)
    zone = (2 * np.pi) ** 2 / (np.sqrt(3) / 2 * LATTICE**2)
    assert abs(12 * weight.sum() / zone - 1) < 1e-8

    def charge(U):
        vec = np.linalg.eigh(lattice_hamiltonian(kx, ky, U, extra))[1]
        filled = layer_weight(vec)[:, :2].sum(axis=1)
        return 24 * np.sum(weight * filled) / (2 * np.pi) ** 2

    U = converged(iterate(U_ext, charge))
    r, angle = np.meshgrid(np.linspace(0, 1, 301),
                           np.linspace(0, np.pi / 3, 21))
    bands = np.linalg.eigvalsh(lattice_hamiltonian(
        r * np.cos(angle), r * np.sin(angle), U, extra))
    return bands[..., 2].min() - bands[..., 1].max()


gap_lattice = lattice_gap((0.0, 0.0, 0.0))
gap_full = lattice_gap((G3, G4, DIMER))
gap_full_coarse = lattice_gap((G3, G4, DIMER), 50, 9)
assert abs(gap_lattice - gap_formula(U_sc)) < 5e-3
assert gap_full > 0 and abs(gap_full - gap_full_coarse) < 1e-3

# Temperature and interlayer dielectric constant.
kT = const.k * 300 / const.e
U_warm = converged(iterate(U_ext, lambda U: imbalance(U, kT=kT)))
U_eps2 = converged(iterate(U_ext / 2, imbalance, eps_r=2.0))


# Exchange size: static polarization from its definition, then Fock shift.
def polarization(q, U, g1=G1, radial=70, angular=28):
    """Static density response (1/(eV nm^2)) at hbar*v*q given in eV."""
    scale = max(q, 0.1)
    p, w = sinh_nodes(scale, 50 * scale + 20, radial)
    angle = (np.arange(angular) + 0.5) * np.pi / angular
    k = p[:, None] * np.exp(1j * angle)
    e1, v1 = np.linalg.eigh(hamiltonian(k - q / 2, U, g1))
    e2, v2 = np.linalg.eigh(hamiltonian(k + q / 2, U, g1))
    overlap = np.abs(np.swapaxes(v1[..., :2].conj(), -1, -2)
                     @ v2[..., 2:]) ** 2
    cost = e2[..., None, 2:] - e1[..., :2, None]
    kernel = 2 * np.sum(overlap / cost, axis=(-1, -2))
    area = (w * p)[:, None] * 2 * np.pi / angular
    return 4 * np.sum(area * kernel) / (2 * np.pi * HV) ** 2


# Two uncoupled Dirac layers have response q/(2*hbar*v).
dirac = 0.2 / (2 * HV**2)
assert abs(polarization(0.2, 0.0, g1=0.0) / dirac - 1) < 0.05
KAPPA = 5.0                              # rough constant of surroundings
e2_nm = E_OVER_EPS0 / (4 * np.pi)        # eV nm
q, wq = sinh_nodes(0.1, 20.0, 24)
vec = np.linalg.eigh(hamiltonian(q, U_sc))[1]
site = np.sum(np.abs(vec[:, 0, :2])**2 - np.abs(vec[:, 3, :2])**2, axis=1)
response = np.array([polarization(x, U_sc) for x in q])
fock_bare = e2_nm / HV * np.sum(wq * site) / KAPPA
screening = KAPPA + 2 * np.pi * e2_nm * response * HV / q
fock_screened = e2_nm / HV * np.sum(wq * site / screening)
assert 0 < fock_screened < fock_bare

# Gate dielectric: rough boron nitride parameters.
EPS_BN, THICK, BREAK, BARRIER, MASS = 3.4, 20.0, 8.0, 2.5, 0.5
field_bn = FIELD / EPS_BN                # MV/cm
volt_nm = field_bn * 0.1
end = min(THICK, BARRIER / volt_nm)


def decay(z):
    height = max(BARRIER - volt_nm * z, 0.0) * const.e
    return 2 * np.sqrt(2 * MASS * const.m_e * height) / const.hbar * 1e-9


exponent = quad(decay, 0, end)[0]
assert field_bn < BREAK and exponent > 20

meV = 1e3
print(f"lattice constant {LATTICE} nm, layer spacing {SPACING} nm")
print(f"g0 {G0} eV, g1 {G1} eV, hbar*v {HV:.4f} eV nm")
print(f"C {COULOMB:.4f} eV nm^2, Lambda {LAMBDA:.4f}")
print(f"gate field D/eps0 {FIELD:.1f} MV/cm")
print(f"gate charge {const.epsilon_0 * FIELD * 1e8 * 100:.4f} uC/cm2")
print("step   U (meV)   n1=-n2 (1e12/cm2), mixing 0.5")
for i, U in enumerate(history[:6]):
    print(f"{i:3d} {U * meV:10.3f} {-imbalance(U) * 50:10.4f}")
print(f"steps to 1e-10 eV: mixing 0.5 {len(history) - 1},"
      f" mixing 0.25 {len(slow) - 1}")
print(f"unscreened U {U_ext * meV:.2f} meV")
print(f"self-consistent U {U_sc * meV:.3f} meV")
print(f"closed-form root U {closed_root(U_ext) * meV:.3f} meV")
print(f"weak-field log law U {U_log * meV:.2f} meV")
print(f"final n1=-n2 {-imbalance(U_sc) * 50:.4f} 1e12/cm2")
print(f"unscreened gap {gap_formula(U_ext) * meV:.2f} meV")
print(f"screened gap {gap_formula(U_sc) * meV:.2f} meV")
print(f"gap ratio {gap_formula(U_sc) / gap_formula(U_ext):.4f}")
print(f"slope F' {slope(U_sc):.4f}, predicted error factor at"
      f" mixing 0.5 {1 - 0.5 * (1 - slope(U_sc)):.4f}")
print(f"mixing 0.25: error factor measured {slow_measured:.4f},"
      f" predicted {slow_predicted:.4f}")
print(f"at 1 MV/cm: U {weak * meV:.3f} meV, F' {slope(weak):.3f}")
print(f"there, mixing 0.5: factor measured {weak_measured:.4f},"
      f" predicted {weak_predicted:.4f}")
print(f"plain iteration there ends {plain[-2] * meV:.1f},"
      f" {plain[-1] * meV:.1f} meV")
print("field (MV/cm), unscreened gap, screened gap (meV), ratio, F'")
for field in (1.0, 3.0, 10.0, 20.0):
    u0 = field * 0.1 * SPACING
    u = converged(iterate(u0, imbalance))
    a, b = gap_formula(u0), gap_formula(u)
    print(f"{field:6.1f} {a * meV:10.2f} {b * meV:10.2f}"
          f" {b / a:8.4f} {slope(u):8.3f}")
print(f"gap shift, 60 to 120 radial points {mesh_shift * meV:.1e} meV")
print(f"gap shift, cutoff 20 to 40 eV {cut_shift * meV:.1e} meV")
print(f"lattice gap, g0 and g1 only {gap_lattice * meV:.2f} meV")
print(f"rough g3 {G3}, g4 {G4}, dimer energy {DIMER} eV")
print(f"lattice gap with these {gap_full * meV:.2f} meV")
print(f"its shift, 50x9 to 80x14 mesh"
      f" {(gap_full - gap_full_coarse) * meV:.1e} meV")
print(f"gap with 300 K occupation {gap_formula(U_warm) * meV:.2f} meV")
print(f"eps_r=2: unscreened gap {gap_formula(U_ext / 2) * meV:.2f} meV")
print(f"eps_r=2: screened gap {gap_formula(U_eps2) * meV:.2f} meV")
print(f"exchange: rough surroundings constant {KAPPA:.1f}")
print(f"exchange shift of non-dimer splitting at K, bare {fock_bare * meV:.0f} meV")
print(f"exchange shift of non-dimer splitting at K, screened {fock_screened * meV:.0f} meV")
print(f"BN rough: eps {EPS_BN}, {THICK:.0f} nm, breakdown {BREAK} MV/cm")
print(f"BN field {field_bn:.2f} MV/cm, drop {volt_nm * THICK:.2f} V")
print(f"BN rough barrier {BARRIER} eV, mass {MASS} m_e")
print(f"tunnelling exponent {exponent:.1f}")
print("all good")
```

It prints:

```
lattice constant 0.246 nm, layer spacing 0.335 nm
g0 3.1 eV, g1 0.38 eV, hbar*v 0.6604 eV nm
C 3.0309 eV nm^2, Lambda 0.8405
gate field D/eps0 10.0 MV/cm
gate charge 0.8854 uC/cm2
step   U (meV)   n1=-n2 (1e12/cm2), mixing 0.5
  0    335.000     6.3308
  1    143.119     2.9207
  2    150.536     3.0465
  3    150.429     3.0447
  4    150.431     3.0448
  5    150.431     3.0448
steps to 1e-10 eV: mixing 0.5 7, mixing 0.25 31
unscreened U 335.00 meV
self-consistent U 150.431 meV
closed-form root U 150.431 meV
weak-field log law U 175.68 meV
final n1=-n2 3.0448 1e12/cm2
unscreened gap 251.29 meV
screened gap 139.87 meV
gap ratio 0.5566
slope F' -1.0282, predicted error factor at mixing 0.5 -0.0141
mixing 0.25: error factor measured 0.4929, predicted 0.4929
at 1 MV/cm: U 10.800 meV, F' -1.703
there, mixing 0.5: factor measured -0.3517, predicted -0.3517
plain iteration there ends -1783755.8, 1783822.3 meV
field (MV/cm), unscreened gap, screened gap (meV), ratio, F'
   1.0      33.37      10.80   0.3235   -1.703
   3.0      97.16      38.14   0.3925   -1.271
  10.0     251.29     139.87   0.5566   -1.028
  20.0     330.54     241.31   0.7300   -1.141
gap shift, 60 to 120 radial points -4.0e-11 meV
gap shift, cutoff 20 to 40 eV 2.3e-06 meV
lattice gap, g0 and g1 only 139.73 meV
rough g3 0.3, g4 0.14, dimer energy 0.02 eV
lattice gap with these 125.47 meV
its shift, 50x9 to 80x14 mesh 1.8e-06 meV
gap with 300 K occupation 142.09 meV
eps_r=2: unscreened gap 153.27 meV
eps_r=2: screened gap 97.54 meV
exchange: rough surroundings constant 5.0
exchange shift of non-dimer splitting at K, bare 98 meV
exchange shift of non-dimer splitting at K, screened 53 meV
BN rough: eps 3.4, 20 nm, breakdown 8.0 MV/cm
BN field 2.94 MV/cm, drop 5.88 V
BN rough barrier 2.5 eV, mass 0.5 m_e
tunnelling exponent 64.9
all good
```
